Finite strain: frame indifference, the stress formula, and compressed NaCl

Conventions. I label a material point by its position X in a stress-free reference crystal and by x after deformation. The deformation gradient is F, with F_iJ = ∂x_i/∂X_J, and J = det F > 0 is the ratio of current to reference volume. W(F) is the Helmholtz free energy per unit reference volume at fixed temperature, set to zero in the reference state. I write Fᵀ for the transpose, F⁻ᵀ for the inverse of the transpose, I for the unit matrix, A:B for Σ A_ij B_ij, and I sum over repeated indices. Tension counts as positive stress, and pressure is positive in compression. The Lagrangian strain is η = (FᵀF − I)/2.

Three stresses appear. The Cauchy stress σ gives the force on a current area element, σ n da. The first Piola-Kirchhoff stress P gives the same force per reference area, P N dA. The second Piola-Kirchhoff stress is called S. The name "nominal stress" I keep for the transpose Pᵀ.


Problem 1. What can the energy depend on?

Suppose W(QF) = W(F) for every rotation Q and every F with J > 0. Show that W depends on F through η alone, and conversely that every function of η has this invariance. Find the rotation that has to be removed in a simple shear.

Solution. I first split F into a stretch and a rotation. The matrix C = FᵀF is symmetric, and v·Cv = |Fv|² > 0 for every v ≠ 0, because F is invertible. So C has a unique symmetric positive definite square root U. I set R = FU⁻¹ and check

RᵀR = U⁻¹FᵀF U⁻¹ = U⁻¹U²U⁻¹ = I.

Since det R = J/det U > 0, R is a proper rotation, and F = RU.

The invariance holds for every Q, so I may choose Q = Rᵀ:

W(F) = W(RᵀRU) = W(U).

But U = (I + 2η)^(1/2) is fixed by η. Hence there is a function Ŵ with W(F) = Ŵ(η).

For the converse, (QF)ᵀ(QF) = FᵀQᵀQF = FᵀF. The strain η is the same for F and QF, and so is any function of it.

For the simple shear x₁ = X₁ + gX₂, x₂ = X₂, x₃ = X₃, the block of F in the 1-2 plane is [[1, g], [0, 1]], written row by row. I find

U = [[2, g], [g, 2 + g²]]/√(4 + g²),
R = [[2, g], [−g, 2]]/√(4 + g²).

Multiplying out gives RU = F and U² = FᵀF. The trace 2 + (2 + g²) and the determinant of U are positive, so U is the positive root. The rotation is clockwise by arctan(g/2). For g = 0.1 this is 2.86°, and W does not notice it.


Problem 2. Why not use the small strain?

Take the small-strain tensor ε = (F + Fᵀ)/2 − I and put it into the quadratic energy of a cubic crystal. Rotate unstrained NaCl by 10° about a cube axis. What energy and what stress would this recipe report?

Solution. The axes lie along the cube edges. For a rotation by θ about axis 3, the sines cancel in F + Fᵀ, and

ε11 = ε22 = cos θ − 1, all other components zero.

The quadratic cubic energy restricted to the 1-2 plane is

u = ½C11(ε11² + ε22²) + C12 ε11ε22 + 2C44 ε12².

Inserting the components gives

u = (C11 + C12)(1 − cos θ)²,
∂u/∂ε11 = −(C11 + C12)(1 − cos θ).

The compiled elastic constants of NaCl at 300 K (X. Wang et al. 2016) are C11 = 49.5 GPa, C12 = 13.11 GPa and C44 = 12.66 GPa. The recipe reports an energy density of 14.5 MJ/m³ and a normal stress of −0.951 GPa, although no distance between material points has changed. This energy violates W(QF) = W(F). With η in place of ε both values vanish, because F = Q gives η = 0. From here on I write energies in η.


Problem 3. From the energy to a stress

Show that P = ∂W/∂F, and that P = FS with S = ∂Ŵ/∂η.

Solution. I start with work. Take a homogeneous block of reference volume V₀, in equilibrium without body forces, and change F by δF slowly at fixed temperature. Relative to a fixed origin the surface points move by δF X. The work done on the block is

∮ P_iK N_K δF_iJ X_J dA = P_iK δF_iJ ∮ N_K X_J dA = V₀ P_iJ δF_iJ,

because the divergence theorem gives ∮ N_K X_J dA = V₀ δ_KJ. Reversible isothermal work equals the change of free energy, so δW = P:δF for every δF. This means P_iJ = ∂W/∂F_iJ.

Now I use W = Ŵ(η). One convention is needed: I write Ŵ symmetrically in η_KL and η_LK and differentiate as if all nine components were independent. Then S = ∂Ŵ/∂η is symmetric. If instead η12 and η21 are tied together before differentiating, the derivative with respect to η12 is 2S12.

The variation of the strain is

δη = ½(FᵀδF + δFᵀF).

The two terms are transposes of each other and S is symmetric, so they contribute equally:

δW = S:δη = S:(FᵀδF) = S_KL F_iK δF_iL = (FS)_iL δF_iL.

Comparing with δW = P:δF for arbitrary δF gives

P = FS, S = ∂Ŵ/∂η.

The nominal stress in my convention is therefore Pᵀ = SFᵀ.


Problem 4. The Cauchy stress and its symmetry

Express σ through S, show that it is symmetric, and find how the three stresses respond when a rotation Q follows the deformation. Test the result on a simple shear of NaCl.

Solution. First I need the map of area elements. A small slanted cylinder with base N dA and edge dX has volume dX·N dA. After deformation its volume is dx·n da, with dx = F dX. The volumes differ by the factor J, so

dX·(Fᵀn) da = J dX·N dA for every dX,

and hence n da = J F⁻ᵀN dA.

The force on the element is the same in both descriptions: P N dA = σ n da = Jσ F⁻ᵀN dA. So P = Jσ F⁻ᵀ, and

σ = (1/J) P Fᵀ = (1/J) F S Fᵀ.

Taking the transpose gives (FSFᵀ)ᵀ = FSᵀFᵀ = FSFᵀ. So σ is symmetric, and I did not have to impose the balance of angular momentum. The symmetry came from S, and S exists because W depends on F through η.

If F is replaced by QF, then η and S = ∂Ŵ/∂η stay as they are. The formulas give P → QP and σ → QσQᵀ. The Cauchy stress turns with the body.

For the test I need a model energy. I take the energy quadratic in η with the compiled constants, treated as isothermal second derivatives of Ŵ at the stress-free state:

Ŵ = ½C11(η11² + η22² + η33²) + C12(η11η22 + η22η33 + η33η11) + 2C44(η12² + η23² + η31²).

The simple shear of Problem 1, along cube axes, has η12 = g/2, η22 = g²/2 and η11 = η33 = 0. Therefore

S11 = C12 g²/2, S22 = C11 g²/2, S12 = C44 g.

With J = 1 the products P = FS and σ = FSFᵀ give

P12 = C44 g + C11 g³/2, P21 = C44 g,
σ12 = σ21 = C44 g + C11 g³/2,
σ11 = (C12/2 + 2C44)g² + C11 g⁴/2, σ22 = C11 g²/2.

There is an independent check. In this deformation F12 = g is the one component that varies, so P12 must equal dW/dg. The energy is W = C44 g²/2 + C11 g⁴/8, and its derivative is indeed C44 g + C11 g³/2.

For g = 0.1 the model gives P12 = 1.291 GPa and P21 = 1.266 GPa. So P is not symmetric, while σ12 and σ21 both equal the first of these values.


Problem 5. Hydrostatic compression of a cubic crystal

Let F = λI, with the cubic point group containing the quarter turns about the cube axes. Reduce the tensor formula to a pressure law. Then find what a term cubic in η does to the bulk modulus.

Solution. Here J = λ³ and η = eI, with e = (λ² − 1)/2. I first show that S is a multiple of I. A rotation G in the point group leaves the energy unchanged: Ŵ(GᵀηG) = Ŵ(η). Differentiating gives S(GᵀηG) = GᵀS(η)G. At η = eI the argument on the left is again eI, so S = GᵀSG. A half turn about axis 3 changes the signs of S13 and S23, which must then vanish. A half turn about axis 1 removes S12 in the same way. Quarter turns about axes 3 and 1 give S11 = S22 and S22 = S33. So S = sI.

The stress formula now gives

σ = (1/λ³) λ² s I = (s/λ) I, hence p = −s/λ.

I compare this with thermodynamics. Let w(e) = Ŵ(eI). Then dw/de = S:I = 3s. From de = λ dλ and dJ = 3λ² dλ I get de/dJ = 1/(3λ), so dw/dJ = s/λ. Thus

p = −dw/dJ,

the usual pressure, with volume measured in units of the reference volume.

For the energy through third order I write

w = (9/2)B e² − (9/2)B b e³.

The quadratic part follows from the energy of Problem 4: inserting η = eI gives (3/2)(C11 + 2C12)e², so B = (C11 + 2C12)/3. The cubic part defines the number b. Differentiation gives s = 3Be − (9/2)B b e², and

p = −(3Be/λ)(1 − (3/2)b e).

To see what b means, I form the bulk modulus K = −J dp/dJ = −((1 + 2e)/3) dp/de. With 1/λ = (1 + 2e)^(−1/2) = 1 − e + …,

p = −3B[e − (1 + 3b/2)e² + …],
K = B(1 + 2e)[1 − (2 + 3b)e + …] = B(1 − 3b e + …).

At e = 0 this gives K = B and dK/dp = (−3bB)/(−3B) = b. So B is the bulk modulus at zero pressure and b is its pressure derivative there. An energy that stops at the quadratic term has b = 0.


Problem 6. NaCl at 5 percent compression

Compress NaCl hydrostatically at 300 K until its volume has fallen by 5 percent. Find S, P, σ and the pressure for the quadratic energy. Check the force on one face of the cubic cell, then see what a third-order term changes.

Solution. I take the crystal to remain cubic and homogeneous, so that F = λI. The volume ratio is J = 1 − δ, where δ is the fractional volume loss, so J = 0.95. Then

λ = J^(1/3) = 0.98305,
e = (λ² − 1)/2 = −0.01681.

The elastic constants from Problem 2 give B = 25.24 GPa. With b = 0 the three stresses are multiples of I. Their diagonal entries are

second Piola-Kirchhoff: s = 3Be = −1.273 GPa,
first Piola-Kirchhoff: λs = −1.251 GPa,
Cauchy: s/λ = −1.295 GPa.

The pressure of the quadratic model is therefore p = 1.295 GPa. In terms of J the law reads

p = (3B/2)(J^(−1/3) − J^(1/3)).

The linear estimate Bδ would give 1.262 GPa, which is lower.

The forces must agree. The compiled lattice constant is a = 5.64 Å at 300 K (Wikipedia), and the compressed cell has the edge λa = 5.544 Å. The Cauchy stress acts on the current face: p(λa)² = 0.398 nN. The first Piola-Kirchhoff stress acts on the reference face: |λs|a² = 0.398 nN. Both describe one force. Using s as if it were the Cauchy stress would give a pressure too small by the factor λ.

The work also closes. Integrating p from the final J up to 1 gives the stored free energy per reference volume, w = (9/2)Be² = 32.1 MJ/m³.

If the compressed crystal is also turned by Q, then F = λQ. The strain and S are unchanged, and σ = Q(−pI)Qᵀ = −pI. The pressure does not depend on the orientation.

Finally I add the third-order term. I have no value of b for NaCl here, so I assume b = 5 for a model crystal that shares the second-order constants of NaCl. Since e < 0, the factor 1 − (3/2)b e exceeds 1, and

p = (3B/2)(J^(−1/3) − J^(1/3))(1 − (3/2)b e) = 1.458 GPa.

The pressure rises by 12.6 percent over the quadratic model. The formula σ = (1/J)FSFᵀ is the same in both calculations. What changed is Ŵ, and through it S.